\section*{Question}
Show that the imaginary part of the bound-electron self-energy equals minus one half of the total one-photon decay rate, all multipoles included. Evaluate the rate for the $2p$ level of a hydrogenic ion in the dipole limit. Give two independent derivations and state what each assumes.

\section*{Conventions and target (2 marks)}
Units are $\hbar=c=1$ until the final result. The elementary charge is $e>0$ with $e^2=4\pi\alpha$, and $m$ is the electron mass. Bold $\boldsymbol\alpha$ and $\beta$ are Dirac matrices, with $\alpha^\mu=(1,\boldsymbol\alpha)$ and metric $(+,-,-,-)$. The nucleus is a fixed point charge $Z$, with $Z\alpha<1$. The Furry-picture states obey
\begin{equation}
h|n\rangle=\varepsilon_n|n\rangle,\qquad
h=\boldsymbol\alpha\cdot\mathbf p+\beta m-\frac{Z\alpha}{r}.
\end{equation}
The level $a$ is bound, $0<\varepsilon_a<m$, and $\omega_n=\varepsilon_a-\varepsilon_n$. The operator $\Sigma$ acts between $\psi^\dagger$ and $\psi$. A state evolves as $e^{-iEt}$, so $\mathrm{Im}\,E=-\Gamma/2$ gives the survival probability $e^{-\Gamma t}$. The target is
\begin{equation}
\mathrm{Im}\,\langle a|\Sigma(\varepsilon_a)|a\rangle=-\tfrac12\Gamma_a,
\qquad
\Gamma_a=\sum_{0<\varepsilon_n<\varepsilon_a}\Gamma_{a\to n}.
\end{equation}

\paragraph{Data for $2p$.} With $a_Z=1/(Z\alpha m)$, the leading-order functions are
\begin{equation}
\psi_{1s}=\frac{e^{-r/a_Z}}{\sqrt{\pi a_Z^3}},\qquad
\psi_{2p0}=\frac{r\cos\theta\,e^{-r/2a_Z}}{4\sqrt{2\pi}\,a_Z^{5/2}},\qquad
\omega=\tfrac38(Z\alpha)^2m .
\end{equation}
Since $\omega a_Z=3Z\alpha/8$, the dipole limit is the leading order in $Z\alpha$. At this order the $n=2$ levels coincide, so $1s$ is the one lower level. For a spin-independent vector operator $\mathbf O$, rotational invariance makes $\sum_i\langle 2p\,m'|O_i^\dagger|1s\rangle\langle1s|O_i|2p\,m\rangle$ proportional to $\delta_{m'm}$. The total rate is therefore the same for every $2p$ state, for $j=1/2$ and $j=3/2$ alike, and $m=0$ suffices.

\section*{Derivation A: photon contour in Feynman gauge (8 marks)}
\paragraph{Step 1: the matrix element.} Define
\begin{equation}
\rho_n=\langle n|e^{-i\mathbf k\cdot\mathbf r}|a\rangle,\qquad
\mathbf j_n=\langle n|\boldsymbol\alpha\,e^{-i\mathbf k\cdot\mathbf r}|a\rangle .
\end{equation}
The contraction of the two vertices is $|\rho_n|^2-|\mathbf j_n|^2$, which is real. With the Feynman propagators,
\begin{equation}
\langle a|\Sigma(\varepsilon_a)|a\rangle=
4\pi\alpha\sum_n\int\!\frac{d^3k}{(2\pi)^3}
\left(|\mathbf j_n|^2-|\rho_n|^2\right)J_n(k),
\end{equation}
\begin{equation}
J_n(k)=\frac{i}{2\pi}\int_{-\infty}^{\infty}
\frac{d\omega'}{(\omega'^2-k^2+i0)\,[\varepsilon_a-\omega'-\varepsilon_n(1-i0)]}.
\end{equation}
A Pauli--Villars photon of mass $\Lambda>m$ is subtracted to make the expression finite. The mass counterterm is real.

\paragraph{Step 2: closing the contour.} The integrand falls as $|\omega'|^{-3}$, so the arcs vanish. The photon poles lie at $k-i0$ and $-k+i0$. For $\varepsilon_n>0$ the electron pole lies in the upper half-plane. Closing below encloses $\omega'=k-i0$ clockwise. For $\varepsilon_n<0$ the electron pole lies below, and closing above encloses $\omega'=-k+i0$. Hence
\begin{equation}
J_n=\frac{1}{2k}\,\frac{1}{\omega_n-k+i0}\quad(\varepsilon_n>0),
\qquad
J_n=\frac{1}{2k}\,\frac{1}{\omega_n+k}\quad(\varepsilon_n<0).
\end{equation}
For $\varepsilon_n<0$ one has $\omega_n+k>0$, and the contribution is real. The regulator term for $\varepsilon_n>0$ has the denominator $\omega_n-\sqrt{k^2+\Lambda^2}$. This is negative because $\omega_n<m<\Lambda$, so the regulator adds no imaginary part.

\paragraph{Step 3: the imaginary part.} From $\mathrm{Im}\,(x+i0)^{-1}=-\pi\delta(x)$,
\begin{equation}
\mathrm{Im}\,\langle a|\Sigma(\varepsilon_a)|a\rangle=
-\frac{\alpha}{4\pi}\sum_{0<\varepsilon_n<\varepsilon_a}\omega_n
\int d\Omega_k\left(|\mathbf j_n|^2-|\rho_n|^2\right)_{k=\omega_n}.
\end{equation}
States with $\omega_n=0$ drop out because the radial weight is proportional to $k$. The commutator $[h,e^{-i\mathbf k\cdot\mathbf r}]=-\boldsymbol\alpha\cdot\mathbf k\,e^{-i\mathbf k\cdot\mathbf r}$, taken between $n$ and $a$, gives $\omega_n\rho_n=\mathbf k\cdot\mathbf j_n$. On shell, $\rho_n=\hat{\mathbf k}\cdot\mathbf j_n$, and the bracket becomes a sum over the two transverse polarisations:
\begin{equation}
|\mathbf j_n|^2-|\rho_n|^2=\sum_\lambda|\boldsymbol\epsilon_\lambda^*\cdot\mathbf j_n|^2 .
\end{equation}

\paragraph{Step 4: comparison with the rate.} Fermi's golden rule for emission of one photon reads
\begin{align}
\Gamma_{a\to n}&=2\pi\int\!\frac{d^3k}{(2\pi)^3}\,\frac{4\pi\alpha}{2k}
\sum_\lambda|\boldsymbol\epsilon_\lambda^*\cdot\mathbf j_n|^2\,\delta(\omega_n-k)\nonumber\\
&=\frac{\alpha\omega_n}{2\pi}\int d\Omega_k\sum_\lambda|\boldsymbol\epsilon_\lambda^*\cdot\mathbf j_n|^2 .
\end{align}
Thus $\mathrm{Im}\,\langle a|\Sigma(\varepsilon_a)|a\rangle=-\tfrac12\sum_n\Gamma_{a\to n}$. The factor $e^{-i\mathbf k\cdot\mathbf r}$ has not been expanded, so the rates contain all multipoles.

\paragraph{Step 5: $2p$ in length form.} In the dipole limit $e^{-i\mathbf k\cdot\mathbf r}\to1$. Since $\boldsymbol\alpha=i[h,\mathbf r]$, one has $|\langle n|\boldsymbol\alpha|a\rangle|^2=\omega^2|\langle n|\mathbf r|a\rangle|^2$. The polarisation sum integrated over angles gives $8\pi/3$, hence
\begin{equation}
\Gamma=\tfrac43\,\alpha\,\omega^3\,|\langle1s|\mathbf r|2p\rangle|^2 .
\end{equation}
The matrix element is
\begin{equation}
\langle1s|z|2p0\rangle=\frac{1}{3\sqrt2\,a_Z^4}\int_0^\infty r^4e^{-3r/2a_Z}\,dr
=\frac{128\sqrt2}{243}\,a_Z .
\end{equation}
Substitution gives
\begin{equation}
\Gamma=\frac43\left(\frac38\right)^3\frac{2^{15}}{3^{10}}\,\alpha(Z\alpha)^4m
=\left(\frac23\right)^8\alpha(Z\alpha)^4m .
\end{equation}

\section*{Derivation B: unitarity and spherical photons in Coulomb gauge (8 marks)}
\paragraph{Step 1: survival amplitude.} Let $A_a(t)$ and $A_0(t)$ be the amplitudes for $|a\rangle$ without photons, and for the vacuum, to persist for a time $t$. Let $\Sigma(\tau)$ be the self-energy in the time domain and $S(\tau)=\langle a|\Sigma(\tau)|a\rangle e^{i\varepsilon_a\tau}$. In the interaction picture, the order-$e^2$ self-energy term of $A_a/A_0$ is
\begin{equation}
-i\int_0^t\!\!\int_0^t dt_1dt_2\,S(t_1-t_2)
=-i\int_{-t}^{t}(t-|\tau|)\,S(\tau)\,d\tau
=-it\,\langle a|\Sigma(\varepsilon_a)|a\rangle+o(t).
\end{equation}
The mass counterterm and the static vacuum-polarisation potential are Hermitian, so their expectation values are real. Therefore
\begin{equation}
\left|\frac{A_a}{A_0}\right|^2=1+2t\,\mathrm{Im}\,\langle a|\Sigma(\varepsilon_a)|a\rangle+o(t).
\end{equation}

\paragraph{Step 2: where the probability goes.} Creating a pair and a photon from the vacuum costs positive energy. Such transitions have no resonant term, and $|A_0|^2=1+o(t)$. The resonant final states of order $e$ contain an electron in $n$ and one photon. Use transverse spherical modes $\mathbf u_{kJM}^{(E)}$ and $\mathbf u_{kJM}^{(M)}$, normalised to $\delta(k-k')$. With spherical Bessel functions $j_L(kr)$ and vector spherical harmonics $\mathbf Y_{JLM}$,
\begin{align}
\mathbf u^{(M)}_{kJM}&=\sqrt{\tfrac2\pi}\,k\,j_J\mathbf Y_{JJM},\nonumber\\
\mathbf u^{(E)}_{kJM}&=\sqrt{\tfrac2\pi}\,k\left[\sqrt{\tfrac{J+1}{2J+1}}\,j_{J-1}\mathbf Y_{J,J-1,M}
-\sqrt{\tfrac{J}{2J+1}}\,j_{J+1}\mathbf Y_{J,J+1,M}\right].
\end{align}
The coupling $e\boldsymbol\alpha\cdot\mathbf A$ has the emission element
\begin{equation}
V_{nq}(k)=\frac{e}{\sqrt{2k}}\,\langle n|\boldsymbol\alpha\cdot\mathbf u_{kq}^*|a\rangle,
\qquad q=(J,M,E\text{ or }M).
\end{equation}
The emission probability is
\begin{equation}
P(t)=\sum_{n,q}\int_0^\infty dk\,|V_{nq}(k)|^2\,
\frac{4\sin^2[(k-\omega_n)t/2]}{(k-\omega_n)^2}.
\end{equation}
The integral of $4\sin^2(xt/2)/x^2$ over all $x$ is $2\pi t$, and its weight concentrates at $x=0$ as $t$ grows. Thus
\begin{equation}
P(t)=t\,\Gamma_a+o(t),\qquad
\Gamma_a=2\pi\sum_{0<\varepsilon_n<\varepsilon_a}\sum_q|V_{nq}(\omega_n)|^2 .
\end{equation}

\paragraph{Step 3: conservation of probability.} Unitarity requires $|A_a|^2=1-P(t)$ up to terms $o(t)$. Comparing the terms linear in $t$ gives $2\,\mathrm{Im}\,\langle a|\Sigma(\varepsilon_a)|a\rangle=-\Gamma_a$. The index $q$ runs over all electric and magnetic multipoles.

\paragraph{Step 4: $2p$ in velocity form.} Since $j_L(kr)\propto(kr)^L$ at small $kr$, the electric mode with $J=1$ is the one that survives at $kr\to0$. With $\mathbf Y_{10M}=\mathbf e_M/\sqrt{4\pi}$ its value there is
\begin{equation}
\mathbf u^{(E)}_{\omega1M}(0)=\frac{\omega}{\pi\sqrt3}\,\mathbf e_M,
\qquad\text{so}\qquad
\Gamma=\tfrac43\,\alpha\,\omega\,|\langle1s|\boldsymbol\alpha|2p\rangle|^2 .
\end{equation}
To leading order the lower Dirac component is $\boldsymbol\sigma\cdot\mathbf p/(2m)$ acting on the upper one. The relation $\sigma_i\sigma_j+\sigma_j\sigma_i=2\delta_{ij}$ then turns $\boldsymbol\alpha$ into $\mathbf p/m$. Letting $p_z$ act on $\psi_{1s}$,
\begin{equation}
\langle1s|p_z|2p0\rangle=-\frac{i}{a_Z}\int\psi_{1s}\cos\theta\,\psi_{2p0}\,d^3r
=-\frac{16\sqrt2\,i}{81\,a_Z}.
\end{equation}
Therefore
\begin{equation}
\Gamma=\frac43\cdot\frac38\cdot\frac{512}{6561}\,\alpha(Z\alpha)^4m
=\left(\frac23\right)^8\alpha(Z\alpha)^4m ,
\end{equation}
in agreement with Derivation A.

\section*{Result in ordinary units (1 mark)}
\begin{equation}
\Gamma_{2p}=\left(\frac23\right)^8\alpha(Z\alpha)^4\frac{mc^2}{\hbar},
\qquad
\mathrm{Im}\,\Delta E_{2p}=-\frac{\hbar\Gamma_{2p}}{2}.
\end{equation}
The rate is 6.27 × 10⁸ $Z^4$ s$^{-1}$. For hydrogen, $Z=1$, the lifetime $1/\Gamma_{2p}$ is 1.60 ns, and the imaginary part of the energy is −2.06 × 10⁻⁷ eV. The transition energy $\hbar\omega$ is 10.2 eV.

\section*{What each route assumes (1 mark)}
Both routes assume a fixed point nucleus, a bound level with positive energy and lowest order in the photon coupling. For $2p$ both take the leading order in $Z\alpha$.

\paragraph{Derivation A} assumes the Feynman-gauge propagators with their $i0$ prescriptions, a regulator mass above $m$ and current conservation between eigenstates of the same $h$. It takes the golden rule as known. Its $2p$ rate rests on the length-form matrix element.

\paragraph{Derivation B} assumes a unitary time evolution, a stable vacuum and an integrable self-energy kernel $S(\tau)$. It uses Coulomb gauge with a complete set of transverse modes, and it derives the emission rate from the time-dependent probability. Its $2p$ rate rests on the velocity-form matrix element and the leading-order Dirac components.